# Two-loop vacuum polarization at low momentum and the S-level shift: test program

```python
# Two-loop QED vacuum polarization at low momentum and the S-level shift it causes.
# Claim: with propagator 1/[q^2(1+Pi)], Thomson alpha and pole mass m,
#   Pi = [(alpha/pi)/15 + (41/162)(alpha/pi)^2] q^2/m^2 + O(q^4),
#   dE(nS) = -(82/81)(alpha/pi)^2 (Z alpha)^4 m / n^3 at leading order in Z alpha.
# Euclidean, m=1, d=4-2eps, Pi_mumu=(d-1)Q^2 P(Q^2), Q^2=-q^2. Loop momenta p,l;
# A=p^2+1, B=l^2+1, C=(p-l)^2, x=p.Q, y=l.Q, s=Q^2, u=1/A, w=1/B.
# SE: self-energy insertion, V: vertex graph, CT: mass counterterm.
# Unit per loop: e^2 (4pi)^(-d/2) Gamma(1+eps), which tends to alpha/(4pi).
# F = dE / [(alpha/pi)^2 (Z alpha)^4 m / n^3], lam = Z alpha.
import itertools, math
from functools import lru_cache
import numpy as np, sympy as sp, mpmath as mp
from sympy import QQ, ring, field
from scipy.integrate import quad
from scipy.special import kv, gamma, spence, eval_genlaguerre
from scipy.constants import alpha, physical_constants as pc

R, d, A, B, C, x, y, s, u, w = ring("d,A,B,C,x,y,s,u,w", QQ)
K, dK = field("d", QQ)
dR = K.ring.gens[0]
half = QQ(1, 2)
pp, ll, pl = A - 1, B - 1, (A + B - 2 - C) * half
gram = [[pp, pl, x], [pl, ll, y], [x, y, s]]
P, L, Qv, PQ, LQ, KP = (1,0,0), (0,1,0), (0,0,1), (1,0,1), (0,1,1), (1,-1,0)

@lru_cache(None)
def dot(a, b):
    return sum((gram[i][j] * (a[i] * b[j]) for i in range(3) for j in range(3)), R.zero)

@lru_cache(None)
def trace(seq):  # strings are contracted indices, tuples are slashed vectors
    if not seq:
        return R(4)
    a, total = seq[0], R.zero
    for j in range(1, len(seq)):
        b, rest = seq[j], seq[1:j] + seq[j+1:]
        if isinstance(a, str) and a == b:
            term = d * trace(rest)
        elif isinstance(a, str):
            term = trace(tuple(b if e == a else e for e in rest))
        elif isinstance(b, str):
            term = trace(tuple(a if e == b else e for e in rest))
        else:
            term = dot(a, b) * trace(rest)
        total = total + term if j % 2 else total - term
    return total

def loop_trace(chain):  # chain of (vertex, momentum k), numerator -i kslash + 1
    total = R.zero
    for pick in itertools.product((0, 1), repeat=len(chain)):
        if sum(pick) % 2 == 0:
            seq = []
            for (v, k), c in zip(chain, pick):
                seq += [v, k] if c else [v]
            total = total + trace(tuple(seq)) * (-1) ** (sum(pick) // 2)
    return total

se_chain = lambda e, g: [(e, PQ), (e, P), (g, L), (g, P)]
vx_chain = lambda e, g: [(e, PQ), (g, LQ), (e, L), (g, P)]
N1 = loop_trace([("m", P), ("m", PQ)])
NSE, NV = loop_trace(se_chain("m", "a")), loop_trace(vx_chain("m", "a"))
de = d - 2
rl, rp, tp, rt, tl = dot(PQ, L), dot(PQ, P), dot(LQ, P), dot(PQ, LQ), dot(LQ, L)
assert N1 == 4 * (de * rp + d)
assert NSE == 4 * (-de**2 * (A*rl - 2*pl*rp) + 2*d*de*rp + 2*d*de*pl + d**2*(1 - pp))
assert NV == 4 * (de * (-(8 - d)*rl*tp + (4 - d)*(rt*pl + rp*tl))
                  - de**2*(rt + pl + rp + tl) - (4 + (4 - d)*de)*(rl + tp) - d*de)

def value(poly, dim, p, l, q):
    vals = [dim, p@p + 1, l@l + 1, (p - l)@(p - l), p@q, l@q, q@q, 0.0, 0.0]
    return sum(float(c) * math.prod(v**e for v, e in zip(vals, m)) for m, c in poly.items())

rng = np.random.default_rng(1)
sx, sy, sz = np.array([[0,1],[1,0]]), np.array([[0,-1j],[1j,0]]), np.diag([1.0,-1.0])
for dim in (4, 6):  # explicit hermitian gamma matrices
    gam = []
    for i in range(dim // 2):
        for sig in (sx, sy):
            M = np.eye(1)
            for j in range(dim // 2):
                M = np.kron(M, sz if j < i else sig if j == i else np.eye(2))
            gam.append(M)
    size = len(gam[0])
    p, l, q = rng.normal(size=(3, dim))
    S = lambda k: -1j * sum(k[i] * gam[i] for i in range(dim)) + np.eye(size)
    t_se = sum(np.trace(g@S(p+q)@g@S(p)@h@S(l)@h@S(p)) for g in gam for h in gam) * 4/size
    t_vx = sum(np.trace(g@S(p+q)@h@S(l+q)@g@S(l)@h@S(p)) for g in gam for h in gam) * 4/size
    assert abs(t_se - value(NSE, dim, p, l, q)) < 1e-9 * abs(t_se)
    assert abs(t_vx - value(NV, dim, p, l, q)) < 1e-9 * abs(t_vx)

dfac = lambda n: math.prod(range(n, 0, -2))
@lru_cache(None)
def pairings(a, b):  # sum over pairings of a copies of p and b copies of l
    return sum((pl**j * pp**((a-j)//2) * ll**((b-j)//2) * (math.comb(a, j) * math.comb(b, j)
               * math.factorial(j) * dfac(a-j-1) * dfac(b-j-1))
               for j in range(a % 2, min(a, b) + 1, 2)), R.zero)

p, l = rng.normal(size=(2, 3))
cs, ws = np.polynomial.legendre.leggauss(12)
for a, b in ((3, 1), (2, 2), (2, 4), (3, 3)):  # sphere average in three dimensions
    avg = 0.0
    for c, wt in zip(cs, ws):
        for ph in np.arange(16) * np.pi / 8:
            q = np.array([math.sqrt(1-c*c)*math.cos(ph), math.sqrt(1-c*c)*math.sin(ph), c])
            avg += wt / 32 * (p@q)**a * (l@q)**b
    ref = value(pairings(a, b), 3, p, l, p) / math.prod(3 + 2*i for i in range((a+b)//2))
    assert abs(avg - ref) < 1e-11 * (1 + abs(ref))

def grade(poly):
    out = {}
    for m, c in poly.items():
        out.setdefault(m[4] + m[5] + 2*m[6], {})[m] = c
    return {g: R.from_dict(t) for g, t in out.items()}

def tables(num, shifted, base, top):  # order N -> {(n,a,b,c): {power of d: coefficient}}
    parts = grade(num)
    for z, inv in shifted:
        ser = grade(sum(((-2*z - s)**n * inv**(n+1) for n in range(2*top + 1)), R.zero))
        new = {}
        for g1, p1 in parts.items():
            for g2, p2 in ser.items():
                if g1 + g2 <= 2*top:
                    new[g1+g2] = new.get(g1+g2, R.zero) + p1*p2
        parts = new
    out = {}
    for N in range(top + 1):
        groups, tab = {}, {}
        for m, c in parts.get(2*N, R.zero).items():
            groups.setdefault((m[4], m[5]), {})[m[:4] + (0, 0, 0) + m[7:]] = c
        for (a, b), t in groups.items():
            for m, c in (R.from_dict(t) * pairings(a, b)).items():
                key = ((a+b)//2, base[0]+m[7]-m[1], base[1]+m[8]-m[2], base[2]-m[3])
                e = tab.setdefault(key, {})
                e[m[0]] = e.get(m[0], 0) + c
        out[N] = tab
    return out

def poch(z, k, one):  # Gamma(z+k)/Gamma(z) as (numerator, denominator)
    num, den = one, one
    for i in range(k): num = num * (z + i)
    for i in range(1, -k + 1): den = den * (z - i)
    return num, den

def tad1(a, b, c, D):
    if a <= 0: return None
    n, e = poch(3 - D*half, a - 3, D**0)
    return n, e * math.factorial(a - 1)

def tad2(a, b, c, D):
    if a <= 0 or b <= 0: return None
    one = D**0
    num, den = one, one * (math.factorial(a - 1) * math.factorial(b - 1))
    for z, k in ((3 - D*half, a+c-3), (3 - D*half, b+c-3), (D*half, -c), (a+b+2*c - D, -c)):
        n, e = poch(z, k, one)
        num, den = num*n, den*e
    return num, den

def evaluate(tab, tad, D=None, keep=lambda c: True):  # D=None: exact in d
    sym = D is None
    D = dR if sym else D
    total = K.zero if sym else QQ(0)
    for (n, a, b, c), e in tab.items():
        t = tad(a, b, c, D) if keep(c) else None
        coef = sum(v * D**k if not sym else D**k * v for k, v in e.items())
        if t is None or not coef: continue
        den = t[1]
        for i in range(n): den = den * (D + 2*i)
        total = total + (K(coef*t[0]) / K(den) if sym else coef*t[0] / den)
    return total

ratio = lambda t: t[0] / t[1] if t else QQ(0)
for D, cases in ((QQ(7, 2), ((1,2,1), (2,2,1), (4,1,1))), (QQ(13, 5), ((1,1,1),))):
    df = float(D)  # position space: integral of the product of three propagators
    Gm = lambda a, r: (2*np.pi)**(-df/2) * 2**(1-a) / gamma(a) * r**(a-df/2) * kv(df/2-a, r)
    G0 = lambda c, r: gamma(df/2-c) / (4**c * np.pi**(df/2) * gamma(c)) * r**(2*c-df)
    for a, b, c in cases:
        num = quad(lambda t: 2*t * t**(2*df-2) * Gm(a, t*t)*Gm(b, t*t)*G0(c, t*t), 0, 7,
                   epsabs=0, epsrel=1e-10, limit=200)[0] * 2*np.pi**(df/2) / gamma(df/2)
        ref = float(ratio(tad2(a, b, c, D))) * gamma(3-df/2)**2 * (4*np.pi)**(-df)
        assert abs(num/ref - 1) < 1e-7
D = QQ(37, 10)
prod1 = lambda poly, a, b: sum(c * ratio(tad1(a-m[1], 0, 0, D)) * ratio(tad1(b-m[2], 0, 0, D))
                               for m, c in poly.items())
assert ratio(tad2(3, 2, -1, D)) == prod1(pp + ll, 3, 2)
assert ratio(tad2(4, 3, -2, D)) == prod1((pp + ll)**2, 4, 3) + 4 * prod1(pp*ll, 4, 3) / D

mp.mp.dps = 25  # on-shell self-energy by direct momentum quadrature, p=(i,0), d=3.5
df = mp.mpf(7) / 2
radial = mp.quad(lambda t: (t**(df-3) + t**(3-df)) / (1 + t*t), [0, 1])
angular = 2*mp.quad(lambda c: (2*c)**(df-4) * (1-c*c)**((df-3)/2) * (2 + 2*(df-2)*c*c), [0, 0.5, 1])
dm_num = 2*mp.pi**((df-1)/2) / mp.gamma((df-1)/2) / (2*mp.pi)**df * radial * angular
assert abs(dm_num / (mp.gamma(2-df/2) * (df-1)/(df-3) / (4*mp.pi)**(df/2)) - 1) < 1e-8

sh1, sh2 = [(x, u)], [(x, u), (y, w)]
T1, TSE, TV = tables(N1, sh1, (1,0,0), 3), tables(NSE, sh1, (2,1,1), 3), tables(NV, sh2, (1,1,1), 3)
for ext, ph, c0, top in (("m", KP, 2, 2), (Qv, "a", 1, 3)):  # gauge term, longitudinal part
    ta = tables(loop_trace(se_chain(ext, ph)), sh1, (2,1,c0), top)
    tb = tables(loop_trace(vx_chain(ext, ph)), sh2, (1,1,c0), top)
    va = [evaluate(ta[N], tad2, D) for N in range(top + 1)]
    vb = [evaluate(tb[N], tad2, D) for N in range(top + 1)]
    assert any(va) and all(2*i + j == 0 for i, j in zip(va, vb))
se0 = evaluate(TSE[0], tad2)
assert se0 and not (2*se0 + evaluate(TV[0], tad2)) and not evaluate(T1[0], tad1)

eps, ds = sp.Symbol("eps"), sp.Symbol("d")
def laurent(f):
    g = sp.cancel(eps**2 * f.as_expr().subs(ds, 4 - 2*eps))
    return [g.subs(eps, 0), sp.diff(g, eps).subs(eps, 0), sp.diff(g, eps, 2).subs(eps, 0) / 2]
show = lambda f: "[%s, %s, %s]" % tuple(laurent(f))
dm = 2*(dK - 1) / ((dK - 3) * (4 - dK))
print("Laurent lists [eps^-2, eps^-1, eps^0]; unit e^2(4pi)^(-d/2)Gamma(1+eps) per loop")
print("delta m/m:", show(dm))
tot, one_loop = {}, {}
for n in (0, 1):
    one_loop[n] = -evaluate(T1[n+1], tad1) / (dK - 1)
    pc_ = {}
    for name, tab, f in (("2SE", TSE, 2), ("V", TV, 1)):
        con = f * evaluate(tab[n+1], tad2, keep=lambda c: c > 0) / (dK - 1)
        fac = f * evaluate(tab[n+1], tad2, keep=lambda c: c <= 0) / (dK - 1)
        pc_[name] = con + fac
        if n == 1:
            print("Q^2 %s: c=1 part %s, c<=0 part %s" % (name, show(con), show(fac)))
    pc_["CT"] = dm * (4 - dK + 2*n) * one_loop[n]
    tot[n] = pc_["2SE"] + pc_["V"] + pc_["CT"]
    pc_["sum"] = tot[n]
    print("Q^%d one loop = %s" % (2*n, sp.factor(one_loop[n].as_expr())))
    for name, f in pc_.items():
        print("Q^%d %s = %s" % (2*n, name, sp.factor(f.as_expr())))
        print("Q^%d %s Laurent: %s" % (2*n, name, show(f)))
l0, l1 = laurent(tot[0]), laurent(tot[1])
assert l0[0] == 0 and l1[0] == 0 and l1[1] == 0
c1, c2 = -laurent(one_loop[1])[2] / 4, -l1[2] / 16
assert c1 == sp.Rational(1, 15) and c2 == sp.Rational(41, 162) and -4*c2 == sp.Rational(-82, 81)
D = 4 - QQ(2, 10**30)  # exact rationals next to d=4 for the q^4 coefficient
c4 = float((2*evaluate(TSE[3], tad2, D) + evaluate(TV[3], tad2, D)
            - 2*(D-1)/((D-3)*(4-D)) * (8-D) * evaluate(T1[3], tad1, D)) / (D-1)) / 16

def R1(v):  # Kallen-Sabry irreducible spectral function, v = sqrt(1-4/s)
    r, om = (1-v)/(1+v), 2*v/(1+v)
    lg = 2*math.log(om) + math.log(1+r)
    return ((3-v*v)*(1+v*v)/2 * (2*spence(om) + spence(om*(1+r)) + math.log(r)*lg)
            - v*(3-v*v)*lg - (1-v)*(33-39*v-17*v*v+7*v**3)/16*math.log(r) + 3*v*(5-3*v*v)/8)
def spectral(f):  # (1/3) int ds R1(s)/s f(sqrt s)
    return quad(lambda v: R1(v) * 2*v/(1-v*v) * f(2/math.sqrt(1-v*v)) / 3, 0, 1,
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]
m1, m2, m32 = spectral(lambda M: M**-2), spectral(lambda M: M**-4), spectral(lambda M: M**-3)
assert abs(m1 - float(c2)) < 1e-9 and abs(m2 - c4) < 1e-9
assert abs(R1(1 - 1e-9)/6 - float(l0[1])/16) < 1e-7  # pole = half the coefficient of ln Q^2
print("Pi one loop q^2/m^2 (alpha/pi):", c1)
print("Pi two loop q^2/m^2 (alpha/pi)^2: %s = %.9f; spectral %.9f" % (c2, float(c2), m1))
print("Pi two loop q^4/m^4 (alpha/pi)^2: %.9f; spectral %.9f" % (c4, m2))
print("P2(0) pole (alpha/pi)^2: %s /eps; R1(v->1) = %.6f; R1(v->0) = %.6f" % (l0[1]/16, R1(1-1e-9), R1(1e-9)))
print("q^2 coefficient with MS-bar mass at mu=m:", c2 - 2*c1*laurent(dm)[2]/4)
print("S-level coefficient F: %s = %.8f; Uehling: %s" % (-4*c2, float(-4*c2), -4*c1))

tn, tw = np.polynomial.laguerre.laggauss(20)
def yukawa(n, lq, lam, M):  # hydrogenic <exp(-M r)/r>
    f = lambda r, k: r**(2*lq + k) * eval_genlaguerre(n-lq-1, 2*lq+1, r)**2
    k1 = 1 + M*n/(2*lam)
    return 2*lam/n * (tw @ f(tn/k1, 1)) / k1 / (tw @ f(tn, 2))
F = lambda n, lq, lam: -spectral(lambda M: yukawa(n, lq, lam, M) * n**3 / lam**3)
for n in (1, 2, 3):
    lim = 2*F(n, 0, 5e-5) - F(n, 0, 1e-4)
    assert abs(lim + 4*float(c2)) < 1e-6
    print("F(%dS) from full potential, Z alpha -> 0: %.7f" % (n, lim))
assert abs((F(1, 0, 1e-3) + 4*float(c2)) / 1e-3 / (16*m32) - 1) < 1e-2
assert abs(F(2, 1, 1e-3) / (-2e-6*c4) - 1) < 1e-2
gx, gw = np.polynomial.legendre.leggauss(80)
gx, gw = (gx + 1)/2, gw/2
p1 = lambda Q: 2 * gw @ (gx*(1-gx) * np.log1p(gx*(1-gx)*Q*Q))
assert abs(p1(1e-3)/1e-6 - float(c1)) < 1e-7
def Fred(lam):  # 1S expectation of -4 pi Z alpha P1^2/Q^2
    cuts = [0, 20*lam, 5, np.inf]
    return -32*lam/np.pi * sum(quad(lambda Q: p1(Q)**2/(Q*Q + 4*lam*lam)**2, a, b, limit=200,
                                    epsabs=1e-11)[0] for a, b in zip(cuts, cuts[1:]))
assert abs(Fred(2e-4)/Fred(1e-4) - 2) < 1e-2
print("dF(1S)/d(Z alpha): irreducible %.5f, reducible %.4f" % (16*m32, Fred(1e-5)/1e-5))
print("F(2P)/(Z alpha)^2 limit: %.6f" % (-2*c4))

Z = 14
lam = Z*alpha
gm = math.sqrt(1 - lam*lam)
dirac = lambda M: lam/gm * (2*lam/(2*lam + M))**(2*gm)
chk = (quad(lambda r: r**(2*gm-1)*math.exp(-(2*lam+2)*r), 0, np.inf)[0]
       / quad(lambda r: r**(2*gm)*math.exp(-2*lam*r), 0, np.inf)[0])
assert abs(chk/dirac(2.0) - 1) < 1e-7
unit, meV = (alpha/np.pi)**2 * Z**4 * alpha**2, 1e3*pc["Hartree energy in eV"][0]
Fs, Fd, Fr = F(1, 0, lam), -spectral(lambda M: dirac(M)/lam**3), Fred(lam)
print("Si13+, point nucleus, infinite mass: Z = %d, 1/alpha = %.6f" % (Z, 1/alpha))
print("Z alpha = %.6f, alpha/pi = %.6e, Dirac gamma = %.6f" % (lam, alpha/np.pi, gm))
print("unit (alpha/pi)^2 Z^4 alpha^2 = %.5e hartree" % unit)
print("|psi_1S(0)|^2 = %.3f bohr^-3" % (Z**3/np.pi))
print("contact strength = %.5e hartree bohr^3" % (-4*np.pi*Z*float(c2)*(alpha/np.pi)**2*alpha**2))
for n in (1, 2):
    e = -4*float(c2)*unit/n**3
    print("contact shift %dS = %.5e hartree = %.5f meV" % (n, e, e*meV))
print("1S irreducible, Schroedinger: F = %.5f, %.4e hartree" % (Fs, Fs*unit))
print("1S irreducible, Dirac: F = %.5f, %.4e hartree" % (Fd, Fd*unit))
print("1S reducible, Schroedinger: F = %.5f, %.4e hartree" % (Fr, Fr*unit))
print("1S irreducible Schroedinger / contact = %.4f" % (Fs/(-4*float(c2))))
print("Uehling contact 1S = %.5e hartree" % (-4*float(c1)*unit*np.pi/alpha))
print("two-loop / Uehling contact ratio = %.5e" % (float(c2/c1)*alpha/np.pi))
print("1-(m_r/m)^3, rough nuclear mass 28 u: %.1e" % (1 - (1 + pc["electron mass in u"][0]/28)**-3))
print("all assertions hold")
```

Output:

```
Laurent lists [eps^-2, eps^-1, eps^0]; unit e^2(4pi)^(-d/2)Gamma(1+eps) per loop
delta m/m: [0, 3, 4]
Q^0 one loop = -8/(3*(d - 4))
Q^0 2SE = 16*(d - 6)*(d**4 - 12*d**3 + 40*d**2 - 42*d + 52)/(3*d*(d - 7)*(d - 5)*(d - 4)**2*(d - 2))
Q^0 2SE Laurent: [-4/3, -82/9, 53/27]
Q^0 V = 8*(3*d**5 - 62*d**4 + 489*d**3 - 1808*d**2 + 2940*d - 1280)/(3*d*(d - 7)*(d - 5)*(d - 4)**2*(d - 2))
Q^0 V Laurent: [4/3, 28/9, 64/27]
Q^0 CT = -16*(d - 1)/(3*(d - 4)*(d - 3))
Q^0 CT Laurent: [0, 8, 32/3]
Q^0 sum = 8*(d**3 - 12*d**2 + 41*d - 34)/(d*(d - 5)*(d - 4)*(d - 3))
Q^0 sum Laurent: [0, 2, 15]
Q^2 2SE: c=1 part [0, 88/45, 436/225], c<=0 part [0, 8/45, 4/45]
Q^2 V: c=1 part [0, -64/135, -4694/2025], c<=0 part [0, -8/135, -2/81]
Q^2 one loop = -4/15
Q^2 2SE = 8*(d - 8)*(d**6 - 19*d**5 + 103*d**4 - 46*d**3 - 734*d**2 + 1100*d - 2160)/(15*d*(d - 9)*(d - 7)*(d - 5)*(d - 4)*(d - 2)*(d + 2))
Q^2 2SE Laurent: [0, 32/15, 152/75]
Q^2 V = 4*(15*d**7 - 408*d**6 + 4177*d**5 - 18914*d**4 + 24428*d**3 + 87392*d**2 - 275280*d + 120960)/(45*d*(d - 9)*(d - 7)*(d - 5)*(d - 4)*(d - 2)*(d + 2))
Q^2 V Laurent: [0, -8/15, -4744/2025]
Q^2 CT = -8*(d - 6)*(d - 1)/(15*(d - 4)*(d - 3))
Q^2 CT Laurent: [0, -8/5, -56/15]
Q^2 sum = 4*(3*d**5 - 48*d**4 + 227*d**3 - 58*d**2 - 1728*d + 1872)/(9*d*(d - 7)*(d - 5)*(d - 3)*(d + 2))
Q^2 sum Laurent: [0, 0, -328/81]
Pi one loop q^2/m^2 (alpha/pi): 1/15
Pi two loop q^2/m^2 (alpha/pi)^2: 41/162 = 0.253086420; spectral 0.253086420
Pi two loop q^4/m^4 (alpha/pi)^2: 0.041574074; spectral 0.041574074
P2(0) pole (alpha/pi)^2: 1/8 /eps; R1(v->1) = 0.750000; R1(v->0) = 7.402203
q^2 coefficient with MS-bar mass at mu=m: 97/810
S-level coefficient F: -82/81 = -1.01234568; Uehling: -4/15
F(1S) from full potential, Z alpha -> 0: -1.0123457
F(2S) from full potential, Z alpha -> 0: -1.0123457
F(3S) from full potential, Z alpha -> 0: -1.0123457
dF(1S)/d(Z alpha): irreducible 1.59640, reducible -0.1274
F(2P)/(Z alpha)^2 limit: -0.083148
Si13+, point nucleus, infinite mass: Z = 14, 1/alpha = 137.035999
Z alpha = 0.102163, alpha/pi = 2.322819e-03, Dirac gamma = 0.994768
unit (alpha/pi)^2 Z^4 alpha^2 = 1.10376e-05 hartree
|psi_1S(0)|^2 = 873.442 bohr^-3
contact strength = -1.27929e-08 hartree bohr^3
contact shift 1S = -1.11738e-05 hartree = -0.30406 meV
contact shift 2S = -1.39673e-06 hartree = -0.03801 meV
1S irreducible, Schroedinger: F = -0.86789, -9.5794e-06 hartree
1S irreducible, Dirac: F = -0.89700, -9.9007e-06 hartree
1S reducible, Schroedinger: F = -0.01105, -1.2196e-07 hartree
1S irreducible Schroedinger / contact = 0.8573
Uehling contact 1S = -1.26715e-03 hartree
two-loop / Uehling contact ratio = 8.81811e-03
1-(m_r/m)^3, rough nuclear mass 28 u: 5.9e-05
all assertions hold
```
